# Gap, Kane energy and conduction mass in model zincblende semiconductors, part 2

Across the direct-gap zincblende III-V semiconductors the gap $E_g$ changes tenfold, but the Kane energy $E_p$, inferred from measured masses as mostly 20 to 30 eV, changes far less. The problem is to explain why, and how closely the conduction mass $m^*$ follows the gap.

Hartree atomic units are used, $\hbar=m_0=1$, and spin is left out until section 7. The potential $V$ is local and periodic, with cubic constant $a$, bond length $d=\sqrt3\,a/4$, $g=2\pi/a$ and $H(\mathbf k)=\tfrac12(\mathbf p+\mathbf k)^2+V$.

At $\mathbf k=0$ the lowest conduction state $S$ is a singlet invariant under the tetrahedral group. The highest valence states $X,Y,Z$ transform like $x,y,z$. The rotation $C_{2z}$ reverses $x$ and $y$. With $E_g=E_S-E_X$, $P=|\langle X|p_x|S\rangle|$ and $E_p=2P^2$,

$$\frac1{m^*}=1+\frac{E_p}{E_g}+C,\qquad C=2\sum_{n\ \text{remote}}\frac{|\langle n|p_x|S\rangle|^2}{E_S-E_n}.$$

With $T_S$ the kinetic energy of $S$,

$$E_p+R=\tfrac43T_S,\qquad R=2\sum_{n\ \text{remote}}|\langle n|p_x|S\rangle|^2\ge0,$$

so $\tfrac43T_S$ is a ceiling on $E_p$. In the model $|C|=R/\bar\delta$, with $\bar\delta$ a weighted mean distance to the remote states.

Plane waves $|\mathbf n\rangle$ have wave vector $g\mathbf n$, and $\langle\mathbf n|V|\mathbf n'\rangle=V(g\mathbf n-g\mathbf n')$, where

$$V(\mathbf G)=V_S\cos\frac{\pi\sigma}4+iV_A\sin\frac{\pi\sigma}4,\qquad\sigma=n_1+n_2+n_3.$$

The model keeps $V_3,V_8,V_{11}$ (the values of $V_S$ at $|\mathbf n|^2=3,8,11$) and the ionic $V_A(3),V_A(4)$. The 259 waves are those with $|\mathbf n|^2\le36$.

In the diamond limit, $V_A=0$, states have definite parity. The eight waves $(\pm1,\pm1,\pm1)$, of kinetic energy $\tfrac32g^2$, give the odd state $S_1=\frac1{\sqrt8}\sum_{\mathbf n}s_{\mathbf n}|\mathbf n\rangle$, $s_{\mathbf n}=\operatorname{sign}\sigma$, and the even $X_1\propto p_xS_1$, each with an opposite-parity partner. They also give

$$E_p^{(0)}=2g^2=\frac{3\pi^2}{2}\frac1{d^2}=\frac{14.80}{d^2},$$

which is 0.731 and 0.527 hartree for $d=4.5$ and 5.3 bohr, and 0.6525 for $a=11$ bohr.

The fifteen-wave diamond model has $a=11$ bohr, $V_3=-0.12$, $V_8=0.005$, $V_{11}=0.03$ hartree. There $dE_S/dV_{11}=2.29$ and $dE_X/dV_{11}=-1.31$. Raising $V_{11}$ to 0.04 quadruples the gap and lowers $E_p$ by 0.2 percent.

## 5. Why the small gap does not feed back on $E_p$

Let $H\to H+\lambda W$ with $W$ invariant under the tetrahedral group, which is the case for any change of form factors. Within the triplet $W$ is a multiple of the unit matrix, since the twofold rotations remove the off-diagonal elements and the threefold one equalizes the diagonal. To first order in $\lambda$,

$$\frac{dE_g}{d\lambda}=\langle S|W|S\rangle-\langle X|W|X\rangle,$$

$$\frac{dS}{d\lambda}=\sum_{n\ne S}|n\rangle\frac{\langle n|W|S\rangle}{E_S-E_n},\qquad\frac{dX}{d\lambda}=\sum_{n\notin\{X,Y,Z\}}|n\rangle\frac{\langle n|W|X\rangle}{E_X-E_n}.$$

The terms with denominator $E_g$ have numerators such as $\langle X|W|S\rangle$. Under $C_{2z}$, $X$ is odd while $W$ and $S$ are even, so this element is zero, and so are those of $Y$ (under $C_{2z}$) and $Z$ (under $C_{2x}$). Only levels of the same symmetry remain, at distances $\delta$ unrelated to the gap. With phases chosen so that $\langle X|p_x|S\rangle=P$ is real, $dE_p/d\lambda=4P\,\mathrm{Re}\,[\langle dX/d\lambda|p_x|S\rangle+\langle X|p_x|dS/d\lambda\rangle]$. If $w$ is a typical element of $W$, then $d\ln E_g/d\lambda$ is of order $w/E_g$, and $d\ln E_p/d\lambda$ is at most of order $w/\delta$.

The full model puts numbers on this. It has $a=11$ bohr, $V_3=-0.12$, $V_8=0.005$, $V_A(3)=0.04$, $V_A(4)=0.025$ hartree, again round values of pseudopotential size that describe no particular compound. $H(0)$ is diagonalized in 259 waves, $V_{11}$ is found by Brent root-finding to give a chosen gap, and $E_p$, $C$ and $T_S$ are summed from the eigenvectors. Energies are in hartree.

| $E_g$ | $V_{11}$ | $E_p$ | $C$ | $m^*$ | $m^*/E_g$ |
|---|---|---|---|---|---|
| 0.005 | 0.01206 | 0.592 | −0.188 | 0.0084 | 1.678 |
| 0.010 | 0.01351 | 0.595 | −0.179 | 0.0166 | 1.658 |
| 0.020 | 0.01638 | 0.601 | −0.162 | 0.0324 | 1.620 |
| 0.050 | 0.02488 | 0.614 | −0.117 | 0.0760 | 1.519 |

The gap runs from 0.136 to 1.36 eV and $E_p$ from 16.1 to 16.7 eV, a ratio of 1.0375. In the third row $1/m^*=1+0.6005/0.02-0.162=30.86$, so $m^*=0.0324$. With the 459 waves of $|\mathbf n|^2\le56$ and the same $V_{11}$ that row has $E_g=0.02000$ and $E_p=0.6005$, unchanged at these digits. In the last row, diagonalizing $H(\mathbf k)$ at the zone-boundary points $X$, $\mathbf k=g(1,0,0)$, and $L$, $\mathbf k=g(\tfrac12,\tfrac12,\tfrac12)$, puts the conduction band 0.085 and 0.069 hartree above the valence top, both above the 0.050 at $\mathbf k=0$.

For $W=\partial H/\partial V_{11}$ at $E_g=0.02$ the eigenvectors give $\langle S|W|S\rangle=2.09$ and $\langle X|W|X\rangle=-1.40$, with the same signs as the $2.29$ and $-1.31$ of the fifteen-wave diamond model (that diamond crystal in 259 waves gives $2.19$ and $-2.04$). Then $dE_g/dV_{11}=3.49$ and $d\ln E_g/dV_{11}=3.49/0.02=175$ hartree$^{-1}$. The sums over states give $dE_p/dV_{11}=1.87$ and $d\ln E_p/dV_{11}=1.87/0.6005=3.1$ hartree$^{-1}$. Over the change $0.02488-0.01206=0.0128$ these slopes give a gap change of 0.045 hartree and a change of 0.040 in $\ln E_p$, against $\ln1.0375=0.037$ from the table. The nearest levels that $W$ couples to $S$ and to $X$ are 0.268 and 0.161 hartree away, 13 and 8 times the gap. The ratio of logarithmic slopes is 56, larger than these factors, but it depends on the form factor that is changed. In the same crystal it is 57 for $V_8$, 12 for $V_3$, and 16 and 9 in magnitude for $V_A(3)$ and $V_A(4)$, which lower $E_p$ as they open the gap. Taking the first row to $E_g=0.05$ by multiplying both $V_A$ by 1.62 at fixed $V_{11}$ lowers $E_p$ from 0.592 to 0.512, by 13.5 percent. The near-stationarity of the fifteen-wave diamond model does not carry over in full: there the changes of $S$ and of $X$ contribute $-0.23$ and $+0.17$ hartree$^{-1}$ to $d\ln E_p/dV_{11}$, and here $+2.1$ and $+1.0$.

The argument fails when the perturbation has a part that transforms like $x,y,z$; a lowering of symmetry that keeps the three twofold rotations still leaves these elements zero. Add $W'=2\epsilon\sin(\mathbf G\cdot\mathbf r)$ with $\mathbf G=g(1,1,1)$, which singles out one axis. To leading order in $\epsilon$ the new conduction state has triplet weight $\sum_v|\langle v|W'|S\rangle|^2/E_g^2$. For $\epsilon=10^{-6}$ hartree, overlaps of the rediagonalized state with the old triplet give $3.5\times10^{-9}$ at $E_g=0.005$ and $4.5\times10^{-11}$ at $E_g=0.05$. The ratio is 77. The factor $1/E_g^2$ alone gives 100, and the formula assigns the remainder to the numerator, whose root is $0.30\,\epsilon$ in the first crystal and $0.34\,\epsilon$ in the second. A field with such a part acts through the small gap, and a change of form factors that keeps the full zincblende symmetry does not. An alloy falls under the second case only when it is replaced by its average crystal. Ordering of its atoms in layers along $(1,1,1)$, for instance, singles out an axis and can mix $S$ with the triplet.

## 6. The free-electron term, the remote bands, the size and the ionicity

The table shows $m^*/E_g$ falling by a factor 1.105. Writing $E_g/m^*=E_p[1+(1+C)E_g/E_p]$ separates the causes. The bracket is $1+0.812\times0.005/0.5918=1.0069$ in the first row and $1+0.883\times0.05/0.6140=1.0719$ in the last, a ratio of 1.065. The drift of $E_p$ supplies 1.0375, and the product is 1.105. The larger part comes from the bare 1 in $1/m^*$, which makes the mass bend below the line $E_g/E_p$ as the gap widens: in the last row $E_g/E_p=0.0814$ overestimates $m^*=0.0760$ by 7 percent of $m^*$.

The remote term is small beside $E_p/E_g$ for two reasons: the triplet takes most of the sum rule, and the remote states lie many gaps away. At $E_g=0.02$, $\tfrac43T_S=0.6530$, so $E_p$ is 92 percent of its ceiling, $R=0.6530-0.6005=0.0525$, and $|C|=0.162$ corresponds to $\bar\delta=0.32$ hartree. An $E_p$ inferred from a measured mass depends on the value taken for $C$, since an error $\Delta C$ shifts it by $-E_g\Delta C$ when spin-orbit coupling is left out.

For the size, consider a pure rescaling $V(\mathbf r)=a^{-2}u(\mathbf r/a)$ with fixed shape $u$. In the variable $\boldsymbol\rho=\mathbf r/a$, $H=a^{-2}[-\tfrac12\nabla_\rho^2+u]$ and $\mathbf p=-ia^{-1}\nabla_\rho$. Both $E_p$ and $E_g$ scale as $a^{-2}$, while $C$ and $m^*$ do not change. So $E_p=\eta/d^2$ with $\eta$ a function of the shape alone, and the same form holds for the gap. The $1/d^2$ law by itself does not distinguish the two energies. They differ in their response to the change of shape made in the first table: varying $V_{11}$ takes $\eta$ only from 13.4 to 13.9, while $E_gd^2$ grows tenfold.

Now change $a$ with $V_3,V_8,V_A$ held fixed in hartree, which does change the shape, and retune $V_{11}$ to $E_g=0.02$.

| $a$ (bohr) | $d$ (bohr) | $V_{11}$ | $E_p$ | $\eta=E_pd^2$ |
|---|---|---|---|---|
| 10 | 4.330 | 0.02064 | 0.766 | 14.4 |
| 11 | 4.763 | 0.01638 | 0.601 | 13.6 |
| 12 | 5.196 | 0.01176 | 0.466 | 12.6 |

Here $1/d^2$ changes by 1.44 and $\eta$ by 1.14 in the same direction, so $E_p$ changes by $1.44\times1.143=1.65$, from 20.8 to 12.7 eV. With $V_{11}$ retuned in this way $E_p$ falls faster than $1/d^2$, and the 20 percent change of size moves it far more than the tenfold change of gap in the first table did. That the drift of $\eta$ comes from the growth of $V_A/g^2$ with $a$ is a conjecture, which the next result makes plausible.

With $V_A\neq0$ inversion is lost and $S$ can mix with the constant wave. The element is

$$\langle000|V|S_1\rangle=\frac1{\sqrt8}\sum_{\mathbf n}iV_A(3)\Big(-\frac{s_{\mathbf n}}{\sqrt2}\Big)s_{\mathbf n}=-2iV_A(3),$$

the minus sign arising because the transferred vector is $-\mathbf n$. The wave $(000)$ has no momentum, so weight placed there adds nothing to $T_S$ or to $P$. In the first row of the first table $\tfrac43T_S=0.6499$ is below $2g^2=0.6525$. Since $(000)$ is the only wave with kinetic energy under $\tfrac32g^2$, and an odd diamond state cannot contain it, this value requires the ionic admixture. $V_A$ also mixes $S$ and $X$ with their opposite-parity partners, and the net effect on $P$ is taken from diagonalization. Doubling both $V_A$ in the crystal with $E_g=0.02$, at fixed $V_{11}$, raises the gap at $\mathbf k=0$ to 0.091 hartree and lowers $E_p$ to 0.482, or $\eta$ from 13.6 to 10.9, a fall of 20 percent. The nitrides of aluminium, gallium and indium have both shorter bonds and higher ionicity than the phosphides, arsenides and antimonides of the same metal, so the two effects would oppose each other there; that this keeps their $E_p$ in the common range is a conjecture. The estimate $\hbar^2/m_0d^2$ sets the size of $E_p$ and cannot be relied on to rank compounds.

## 7. Spin-orbit coupling

Include spin-orbit coupling within the triplet only, neglect its small correction to the velocity operator, and drop $C$. On $X,Y,Z$ the orbital angular momentum acts as $(L_k)_{ij}=-i\epsilon_{kij}$ with $l=1$. From $\mathbf J=\mathbf L+\tfrac12\boldsymbol\sigma$, $\mathbf L\cdot\boldsymbol\sigma=j(j+1)-2-\tfrac34$, which is $+1$ for $j=\tfrac32$ and $-2$ for $j=\tfrac12$. The term $\tfrac\Delta3(\mathbf L\cdot\boldsymbol\sigma-1)$ puts these levels at $0$ and $-\Delta$, and $E_g$ is now measured from the upper one. An operator with two eigenvalues gives its projectors directly:

$$\Pi_{3/2}=\tfrac13(2+\mathbf L\cdot\boldsymbol\sigma),\qquad\Pi_{1/2}=\tfrac13(1-\mathbf L\cdot\boldsymbol\sigma).$$

For $\mathbf k=k\hat{\mathbf u}$, $\mathbf k\cdot\mathbf p$ takes $S$ with any spin to $kP$ times the orbital $u_xX+u_yY+u_zZ$ with the same spin. The matrices $L_k$ are antisymmetric and $\hat{\mathbf u}$ is real, so $\sum_{ij}u_i(L_k)_{ij}u_j=0$. The $\mathbf L\cdot\boldsymbol\sigma$ parts of the projectors therefore drop out of all elements between the two spin states, leaving weights $\tfrac23$ and $\tfrac13$ times the unit matrix. The second-order shift is $k^2P^2[\tfrac23/E_g+\tfrac13/(E_g+\Delta)]$ for both spins, which gives the Kane formula

$$\frac1{m^*}=1+\frac{E_p}3\Big[\frac2{E_g}+\frac1{E_g+\Delta}\Big]=1+\frac{fE_p}{E_g},\qquad f=\frac13\Big[2+\frac{E_g}{E_g+\Delta}\Big].$$

For $\Delta\ge0$, $f$ lies between $\tfrac23$ ($\Delta\gg E_g$) and $1$ ($\Delta\ll E_g$), so at a given final gap $E_g$ the mass is larger than without the coupling, by less than a factor $\tfrac32$. This compares two crystals with equal gaps. Within one crystal, switching the coupling on lifts the valence top by $\Delta/3$ and narrows the gap from $E_0$ to $E_0-\Delta/3$. The bracket becomes $2/(E_0-\Delta/3)+1/(E_0+2\Delta/3)$. The weighted mean of the two energies is still $E_0$ and $1/x$ is convex, so while the gap stays open the bracket exceeds $3/E_0$ and the mass falls. Take the round value $E_p=0.9$ hartree (24.5 eV). For $E_g=0.01$, $\Delta=0.03$: $f=(2+0.25)/3=0.75$, $1/m^*=1+0.75\times90=68.5$ and $m^*=0.0146$, which is 33 percent above the value $0.01/0.91=0.0110$ for $\Delta=0$ and the same gap. For $E_g=0.05$, $\Delta=0.01$: $f=0.944$, $1/m^*=18.0$ and $m^*=0.0556$ against 0.0526. For $E_g=0.1$, $\Delta=0.001$: $f=0.997$ and $m^*=0.1003$ against 0.1000. Across this tenfold range $m^*/E_g$ goes 1.46, 1.11, 1.00 hartree$^{-1}$.

## 8. Weighing the contributions

Collecting the factors, with $C$ taken as unaffected by spin-orbit coupling,

$$m^*=\frac{E_g\,d^2}{f\,\eta}\Big[1+\frac{(1+C)E_g}{fE_p}\Big]^{-1}.$$

Against the factor 10 in $E_g$, the examples give about 1.4 from $d^2$ between 4.5 and 5.3 bohr ($0.731/0.527$), 1.33 from $f$ ($0.997/0.75$), 1.25 from doubling $V_A$ at fixed $V_{11}$ ($13.6/10.9$, with the gap changing as well; with $V_{11}$ retuned to hold $E_g=0.05$ the factor is $13.9/10.0=1.39$), 1.065 from the bracket up to $E_g=0.05$ hartree, and 1.04 from the change of $V_{11}$ that produced the tenfold gap (1.16, in the opposite direction, when $V_A$ produces it). The larger factors are each tens of percent, so the proportionality can fail by that much, and when $d^2$, $f$ and the bracket act in the same direction they compound to $1.39\times1.33\times1.065\approx2$. If the narrow gaps belong to long bonds and large $\Delta$, as with heavy atoms, then $d^2$ and $f$ raise $m^*/E_g$ at the narrow-gap end, the bracket does too provided $1+C>0$ as in the first table (parameter sets fitted to real compounds often take $C$ of $-2$ or below, and the bracket then acts the other way), and the mass grows more slowly than the gap unless a change of $\eta$ outweighs them. In this model a higher ionicity at the wide-gap end lowers $\eta$ there and works in the opposite direction.

The model values of $E_p$, 16 to 17 eV at $a=11$ bohr, lie below the rough 20 to 30 eV inferred from experiment, and the model's own ceiling shows that they must: $\tfrac43T_S$ is only about 0.65 hartree, near 18 eV, for these smooth states. True valence states oscillate near the nuclei, which raises $T_S$ and with it the ceiling. A pseudopotential that removes those oscillations faithfully is nonlocal, and then the operator coupling the bands is the velocity $i[H,\mathbf r]=\mathbf p+i[V,\mathbf r]$ in place of $\mathbf p$. That these effects supply the missing amount is a conjecture here. The vanishing of $\langle X|W|S\rangle$ in section 5 used only the symmetry of $W$, so it holds for a nonlocal potential as well.

Numbers in the example were calculated in double precision.
